# Surface stress outside an elastically matched through-silicon via

## Result

**Theorem.** A long circular via of radius $a$ stands normal to the free face $z=0$ of a half-space $z>0$. Via and wafer are perfectly bonded, linearly elastic and isotropic, with the same Young modulus $E$ and Poisson ratio $\nu$, where $-1<\nu<1/2$. Unbonded, the via would have the uniform isotropic strain $\varepsilon=(\alpha_{\rm via}-\alpha_{\rm wafer})\Delta T$ relative to the wafer. Then, for every $r>a$,

$$
\sigma_r(r,0)=-\frac{E\varepsilon a^2}{r^2}=2(1-\nu)\,\sigma_r^{\rm deep}(r),\qquad
\sigma_r^{\rm deep}(r)=-\frac{E\varepsilon a^2}{2(1-\nu)r^2}.
$$

Tension is positive. All strains are measured from the state of free thermal expansion of the wafer. "Deep" means $z\gg r$, far from any other face. The surface value is the limit $z\to0$ at fixed $r>a$.

The proof takes the deep state, removes the traction it would leave on the face, and adds the two stresses. Below, $G=E/[2(1+\nu)]$ is the shear modulus and $\lambda=2G\nu/(1-2\nu)$ the Lamé constant.

## The deep state

**Lemma 1.** Far below the face, with

$$
B=\frac{(1+\nu)\varepsilon}{2(1-\nu)},
$$

the radial displacement is $Br$ inside the via and $Ba^2/r$ outside. The via carries $\sigma_r=\sigma_\theta=-2GB$ and $\sigma_z=-4GB$. Outside, $\sigma_r=-\sigma_\theta=-2GBa^2/r^2$ and $\sigma_z=0$.

*Proof.* The laterally unlimited wafer prevents any axial strain, so $\varepsilon_z=0$. The mismatch term in the stress is constant within each material, and radial equilibrium becomes

$$
\frac{d}{dr}\left[\frac1r\frac{d(ru)}{dr}\right]=0 .
$$

Its solutions are $r$ and $1/r$. Regularity on the axis leaves $u=Br$ inside; decay leaves $u=A/r$ outside. Continuity at $r=a$ gives $A=Ba^2$.

Inside, the strains are $\varepsilon_r=\varepsilon_\theta=B$, and the mismatch subtracts $(3\lambda+2G)\varepsilon$ from each normal stress:

$$
\sigma_r=2(\lambda+G)B-(3\lambda+2G)\varepsilon .
$$

Outside, $\varepsilon_r=-A/r^2=-\varepsilon_\theta$. The dilatation vanishes, so $\sigma_r=-2GA/r^2$ and $\sigma_z=0$. Equality of the radial stresses at $r=a$ requires

$$
2(\lambda+G)B-(3\lambda+2G)\varepsilon=-2GB,
\qquad
B=\frac{(3\lambda+2G)\varepsilon}{2(\lambda+2G)} .
$$

With $3\lambda+2G=E/(1-2\nu)$ and $\lambda+2G=E(1-\nu)/[(1+\nu)(1-2\nu)]$, this is the stated $B$. The axial stress inside follows by subtracting $2GB$ from both sides of the continuity equation:

$$
\sigma_z=2\lambda B-(3\lambda+2G)\varepsilon=-4GB. \qquad\square
$$

Since $2GB=E\varepsilon/[2(1-\nu)]$, the outside stress is the $\sigma_r^{\rm deep}$ of the theorem. For a via that shrinks more than the wafer, $\varepsilon<0$ and the radial stress is tensile.

## Freeing the surface

If the deep state continued up to $z=0$, the face would carry no shear, but the via disc would carry $\sigma_z=-4GB$. To free it, we add a half-space solution with zero surface shear and

$$
\sigma_z(r,0)=
\begin{cases}q,&r<a\\0,&r>a\end{cases}
\qquad q=4GB=\frac{E\varepsilon}{1-\nu}.
$$

Because the elastic constants match, this correction is a problem for one homogeneous body.

**Lemma 2.** Let $\phi$ be harmonic in $z>0$, let subscripts on $\phi$ denote derivatives, and let $\nabla_h$ be the gradient in the plane of the face. The displacement

$$
2G\mathbf u_h=(1-2\nu)\nabla_h\phi+z\nabla_h\phi_z,\qquad
2Gu_z=-2(1-\nu)\phi_z+z\phi_{zz}
$$

satisfies elastic equilibrium, and its stresses on horizontal planes are

$$
\sigma_z=-\phi_{zz}+z\phi_{zzz},\qquad
\boldsymbol\tau=z\nabla_h\phi_{zz}.
$$

*Proof.* Use $\nabla_h^2\phi=-\phi_{zz}$ in the divergence:

$$
\begin{aligned}
2G\,\nabla\!\cdot\mathbf u
&=-(1-2\nu)\phi_{zz}-z\phi_{zzz}-2(1-\nu)\phi_{zz}+\phi_{zz}+z\phi_{zzz}\\
&=-2(1-2\nu)\phi_{zz}.
\end{aligned}
$$

Equilibrium without body force reads $\nabla^2\mathbf u+\nabla(\nabla\!\cdot\mathbf u)/(1-2\nu)=0$. For harmonic $f$, $\nabla^2(zf)=2f_z$. Hence $2G\nabla^2\mathbf u$ has horizontal part $2\nabla_h\phi_{zz}$ and vertical part $2\phi_{zzz}$. The dilatation term contributes $-2\nabla_h\phi_{zz}$ and $-2\phi_{zzz}$, so both components cancel.

For the normal stress, $\lambda\nabla\!\cdot\mathbf u=-2\nu\phi_{zz}$ and

$$
2G\,\partial_zu_z=-2(1-\nu)\phi_{zz}+\phi_{zz}+z\phi_{zzz}
=-(1-2\nu)\phi_{zz}+z\phi_{zzz}.
$$

Their sum is the stated $\sigma_z$. For the shear,

$$
\begin{aligned}
\boldsymbol\tau&=G(\partial_z\mathbf u_h+\nabla_hu_z)\\
&=\tfrac12\left[(1-2\nu)+1-2(1-\nu)\right]\nabla_h\phi_z
+\tfrac12(z+z)\nabla_h\phi_{zz}.
\end{aligned}
$$

The first bracket is zero. $\square$

**Lemma 3.** The required correction is given by

$$
\phi(\mathbf x)=\frac q{2\pi}\int_{\rm disc}\ln(R+z)\,dS',
\qquad R=|\mathbf x-\mathbf x'|,
$$

where $\mathbf x'$ runs over the via disc in the face. On the face,

$$
\phi_r(r,0)=
\begin{cases}qr/2,&r<a\\qa^2/(2r),&r>a.\end{cases}
$$

*Proof.* With $s$ the horizontal distance from $\mathbf x'$, so that $R^2=s^2+z^2$, we have $\partial_z\ln(R+z)=1/R$ and $\partial_z^2\ln(R+z)=-z/R^3$. Also $s\,\partial_s\ln(R+z)=1-z/R$, so the horizontal Laplacian is $s^{-1}\partial_s(1-z/R)=z/R^3$. The sum of the two is zero, and $\phi$ is harmonic.

Next,

$$
-\phi_{zz}=\frac q{2\pi}\int_{\rm disc}\frac z{R^3}\,dS'
$$

is $q/2\pi$ times the solid angle of the disc seen from $\mathbf x$. As $z\to0$, that angle tends to $2\pi$ above the disc and to zero outside it. By Lemma 2 this is the required normal traction, and the shear vanishes on the face away from the edge.

On the face, harmonicity now gives a two-dimensional Poisson equation:

$$
\frac1r\frac{d(r\phi_r)}{dr}=-\phi_{zz}=
\begin{cases}q,&r<a\\0,&r>a.\end{cases}
$$

Integration gives $\phi_r=qr/2$ inside, by regularity on the axis, and $\phi_r=C/r$ outside. The gradient of the logarithmic potential of a uniform disc is continuous, so $C=qa^2/2$.

This is the only correction whose displacement falls off as the inverse distance and whose stress falls off as its inverse square. The difference of two such solutions has no surface traction. The work on a large hemisphere is of order (displacement) × (stress) × (area), which falls as the inverse radius. The difference therefore has no strain energy, and hence no stress. $\square$

## Proof of the theorem

At $z=0$ and $r>a$, $\phi_{zz}=0$, so the correction has no dilatation there. Its radial stress is

$$
2G\,\partial_ru_r=(1-2\nu)\phi_{rr}
=-(1-2\nu)\frac{qa^2}{2r^2}
=(1-2\nu)\,\sigma_r^{\rm deep},
$$

because $qa^2/2=2GBa^2$. Adding the deep stress gives the factor $1+(1-2\nu)=2(1-\nu)$. $\square$

The hoop stress outside is $\sigma_\theta(r,0)=-\sigma_r(r,0)$, since both dilatation and $\sigma_z$ vanish there.

An axisymmetric finite-element solution of the original thermal problem, without superposition or $\phi$, was made for a cylinder of radius $100a$ and half-thickness $100a$. At $r=2a$ it gave ratios 1.9994, 1.4398 and 1.1000 for $\nu=0$, 0.28 and 0.45. The formula gives 2, 1.44 and 1.10.

**Remark 1: other cross-sections.** Let the via have any bounded cross-section $\Omega$, with $\chi=1$ inside and zero outside. Write the deep displacement as $\nabla_h\psi$. Equilibrium is then

$$
(\lambda+2G)\nabla_h(\nabla_h^2\psi)=(3\lambda+2G)\varepsilon\,\nabla_h\chi,
$$

and the decaying solution has $\nabla_h^2\psi=2B\chi$. The axial stress is $[2\lambda B-(3\lambda+2G)\varepsilon]\chi=-4GB\chi$, as before. The correction therefore has $\nabla_h^2\phi=4GB\chi$ on the face. This is the equation obeyed by $2G\psi$, so $\nabla_h\phi=2G\nabla_h\psi$ there. The in-plane displacement of the face due to the correction is $(1-2\nu)$ times the deep in-plane displacement. Outside $\Omega$, where both fields have zero dilatation, every in-plane stress component is multiplied by $2(1-\nu)$.

**Remark 2: the role of $\nu$.** Outside the via, the surface stress depends on $E$ and $\varepsilon$ but not on $\nu$. The factor comes from the deep stress, which grows with $\nu$ at fixed $E$ and $\varepsilon$. As $\nu\to1/2$ the surface and deep values merge; at $\nu=0$ the surface value is twice the deep one.

**Remark 3: the top of the via.** For $r<a$ the correction has $2G\varepsilon_r=(1-2\nu)q/2$ and $\lambda\nabla\!\cdot\mathbf u=2\nu q$. Adding the deep stress $-q/2$ gives

$$
\sigma_r=\sigma_\theta=\frac{(1-2\nu)q}{2}+2\nu q-\frac q2=\nu q=\frac{\nu E\varepsilon}{1-\nu}.
$$

For $\nu>0$ this has the opposite sign to the radial stress just outside. At any depth $z>0$ the bond keeps the radial traction continuous, so the limits $z\to0$ and $r\to a$ do not commute. The theorem applies to $r>a$ at depths small compared with $r-a$, the distance to the loaded disc.

## How deep the enhancement reaches

**Proposition.** For $r\gg a$, to leading order in $a/r$ and with $\rho=\sqrt{r^2+z^2}$,

$$
\frac{\sigma_r(r,z)}{\sigma_r^{\rm deep}(r)}
=1+(1-2\nu)\left(1-\frac z\rho\right)-\frac{3r^4z}{\rho^5}.
$$

*Proof.* At distances large compared with $a$, the disc acts as a point and $\phi\simeq K\ln(\rho+z)$, with $K=qa^2/2$. Then

$$
\phi_{rr}=K\left(-\frac1{r^2}+\frac z{r^2\rho}+\frac z{\rho^3}\right),\quad
\phi_{rrz}=K\left(\frac{3r^2}{\rho^5}-\frac1{\rho^3}\right),\quad
\phi_{zz}=-\frac{Kz}{\rho^3}.
$$

The correction to the radial stress is $(1-2\nu)\phi_{rr}+z\phi_{rrz}-2\nu\phi_{zz}$. Its terms in $z/\rho^3$ have coefficient $(1-2\nu)-1+2\nu=0$. What remains is

$$
K\left[-\frac{1-2\nu}{r^2}\left(1-\frac z\rho\right)+\frac{3r^2z}{\rho^5}\right].
$$

Division by $\sigma_r^{\rm deep}=-K/r^2$ and addition of 1 give the result. $\square$

Near the face, and still for $r\gg a$, the ratio is $2(1-\nu)-(4-2\nu)z/r$ to first order in $z/r$; closer to the via it falls faster (slope about $-4.4$ instead of $-3.4$ at $r=2a$ for $\nu=0.28$). Both terms added to 1 come from the vertical force that frees the via top. At $z=r/2$ the last term is $-0.859$, while the middle one is $0.553(1-2\nu)$. For $\nu\ge0$ the stress therefore falls below its deep value before recovering.

## A copper via in silicon

Take $a=2.5$ µm, $E=130$ GPa and $\nu=0.28$, rough values for silicon along [100]. The rough expansion coefficients are 17.0 ppm/K for copper and 2.6 ppm/K for silicon. The pair is assumed stress-free at 125 °C and cooled to 25 °C, so

$$
\varepsilon=(17.0-2.6)\times10^{-6}\times(-100)=-1.44\times10^{-3},
\qquad E\varepsilon=-187.2\ {\rm MPa}.
$$

At $r=5$ µm, $a^2/r^2=1/4$, and the matched half-space has

$$
\sigma_r(r,0)=\frac{187.2}{4}=46.8\ {\rm MPa},\qquad
\sigma_r^{\rm deep}=\frac{46.8}{1.44}=32.5\ {\rm MPa}.
$$

In this matched model the top of the via is in radial compression, $-72.8$ MPa, while its deep part is in radial tension, 130 MPa; copper's own elastic constants change both values.

The radius at which the radial stress falls to 20 MPa is $2.5\sqrt{187.2/20}=7.65$ µm at the surface, against 6.37 µm from the deep formula. Their ratio is $\sqrt{1.44}=1.2$. This is a stress contour, not a device exclusion rule, which would also need the device's response to each stress component.

At fixed $r=5$ µm, the finite-element stress in a thick matched wafer is 46.8 MPa at the face, 18.6 MPa at 1.25 µm, 12.4 MPa at 2.5 µm, 21.5 MPa at 5 µm and 30.7 MPa at 10 µm. At $z=2.5$ µm the far-field formula gives a ratio to the deep stress of $1+0.44(1-0.447)-0.859=0.38$, against the computed 0.381. This closeness is accidental: the formula is too high at 1.25 µm (0.69 against 0.572) and too low at 5 µm (0.60 against 0.661), because $r=2a$ is not far from the disc. A measurement that averages over microns of depth would miss the surface factor.

**The real case.** Copper vias about 5 µm wide in silicon thinned to about 50 µm are a known geometry. Finite-element results at $r=5$ µm for a via through such a wafer, with both faces free, are:

| Model | Surface, MPa | Middle, MPa | Ratio |
|---|---:|---:|---:|
| Matched via | 48.0 | 33.1 | 1.45 |
| Copper via | 48.7 | 36.5 | 1.33 |
| Copper and 0.2 µm oxide | 48.5 | 35.3 | 1.37 |

Here copper has $E=120$ GPa and $\nu=0.34$; the oxide has 70 GPa, 0.17 and 0.5 ppm/K, all rough values. Lowering the polynomial order from 5 to 4 moved the lined-via stresses by less than 0.03 MPa. The surface stress stays within about 4% of the half-space formula, while copper's larger Poisson ratio raises the mid-wafer stress and lowers the ratio. To see this, repeat Lemma 1 with via constants $\lambda_v,G_v$ and wafer shear modulus $G$. Continuity of the radial stress then gives $B=(3\lambda_v+2G_v)\varepsilon/[2(\lambda_v+G_v+G)]$, which for copper is 1.11 times the matched value. Changing only the via's Young modulus to 120 GPa would instead lower $B$ by about 2.5%.

Silicon's cubic anisotropy matters more. A Fourier calculation for a half-space with a (001) face and a via of the same cubic stiffness ($C_{11},C_{12},C_{44}=166,64,80$ GPa, rough values) gives surface and deep stresses of 42.7 and 26.3 MPa along [100], ratio 1.62. Along [110] they are 70.0 and 48.6 MPa, ratio 1.44. The [110] surface stress is thus about 50% above the isotropic 46.8 MPa, although the ratio happens to agree at this radius. Part of that excess comes from using the modulus along [100], silicon's softest direction: with a direction-averaged $E$ of about 163 GPa, the isotropic formula gives 58.7 MPa and the excess is about 19%. In the crystal the ratio depends on radius as well as direction: between $r=1.1a$ and $r=5a$ it rises from 1.36 to 1.85 along [100] and falls from 1.64 to 1.34 along [110]. The hoop stress is also no longer minus the radial stress; at $r=2a$ along [100] it is about $-52$ MPa at the surface.

The largest sampled von Mises stress in the unlined copper via was 151 MPa, for $r\le0.97a$, against a rough yield stress of 200 MPa. The stress rises further toward the edge, to about 160 MPa at $r=0.99a$ and about 170 MPa at $r=0.999a$ on a mesh refined at the corner. Since elastic stress is proportional to $\Delta T$, yield in this model begins near the edge at a swing no more than about 1.2 times larger; beyond that swing the elastic values for a copper via no longer apply. Residual process stress, neighbouring vias and wiring layers, which make the face no longer traction-free, are not included. The remaining values are in the numerical output.

## Table of computed values

```
Finite-element test, surface/deep sigma_r at r = 2a
  nu = 0.00: computed 1.9994, formula 2.0000
  nu = 0.28: computed 1.4398, formula 1.4400
  nu = 0.45: computed 1.1000, formula 1.1000
Example inputs (rough typical values)
  via radius 2.5 um, wafer 50 um, liner 0.2 um
  silicon E = 130 GPa, nu = 0.28
  copper E = 120 GPa, nu = 0.34
  oxide E = 70 GPa, nu = 0.17
  expansion Cu, Si, SiO2 = 17.0, 2.6, 0.5 ppm/K
  stress-free at 125 C, used at 25 C, change -100 K
  mismatch strain = -1.440e-03
Matched half-space, formulas
  E*eps = -187.2 MPa
  deep axial stress in via = 260.0 MPa
  deep radial stress in via = 130.0 MPa
  radial stress on via top = -72.8 MPa
  sigma_r at r = 5 um: deep 32.50 MPa, surface 46.80 MPa
  surface/deep factor = 1.440
  radius where sigma_r = 20 MPa: surface 7.65 um, deep 6.37 um
Thick matched wafer, sigma_r at r = 5 um against depth
  z =  0.00 um: 46.80 MPa, over deep formula 1.440
  z =  1.25 um: 18.60 MPa, over deep formula 0.572
  z =  2.50 um: 12.40 MPa, over deep formula 0.381
  z =  5.00 um: 21.47 MPa, over deep formula 0.661
  z = 10.00 um: 30.73 MPa, over deep formula 0.946
  z = 25.00 um: 32.63 MPa, over deep formula 1.004
  z = 50.00 um: 32.56 MPa, over deep formula 1.002
Neglected effects, sigma_r at r = 5 um, 50 um wafer
  matched via: surface 48.01, middle 33.08 MPa, ratio 1.451
  copper via: surface 48.66, middle 36.53 MPa, ratio 1.332
  copper and liner: surface 48.48, middle 35.28 MPa, ratio 1.374
  shift, polynomial order 5 to 4 (lined): surface -0.0263, middle 0.0012 MPa
  largest sampled von Mises stress in copper (r <= 0.97a) = 151 MPa
  rough copper yield stress = 200 MPa
Cubic silicon, (001) surface, matched via, half-space
  rough C11, C12, C44 = 166, 64, 80 GPa
  along [100]: deep 26.27, surface 42.67 MPa, ratio 1.624
  along [110]: deep 48.60, surface 69.97 MPa, ratio 1.440
```
